# Exponential antimony trailing edge in silicon epitaxy and the thousandfold cap: a numerical check

```python
"""
Antimony trailing edge in silicon epitaxy.
Result under test: if surface density s and incorporated concentration c keep
a constant ratio s/c = Delta after the antimony flux is shut off, then
    c(z) = c0 exp(-z/Delta),   thousandfold cap = Delta ln(1000),
where z is the silicon thickness grown since shut-off.
Internal units: nm, s, nm^-2 for s, nm^-3 for c.  1 nm^-3 = 1e21 cm^-3 and
1 nm^-2 = 1e14 cm^-2.  Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

PER_CM3 = 1e21
PER_CM2 = 1e14
k_eV = const.k / const.e

# Rough typical values for antimony in silicon molecular-beam epitaxy
Delta = 20.0                  # nm
c0 = 1e18 / PER_CM3           # nm^-3
growth_rate = 0.1             # nm/s
T_growth = 650.0              # K
reduction = 1000.0
s0 = Delta * c0

lattice = const.value("lattice parameter of silicon") * 1e9
layer = lattice / 4           # spacing of (001) atomic layers
sites = 2 / lattice**2        # atoms per area in one (001) layer
cap = Delta * np.log(reduction)
growth_time = cap / growth_rate


def grow_slices(thickness):
    """Share the atoms between each new slice and the surface, slice by slice."""
    z, c, s = [0.0], [c0], s0
    while c[-1] > 0.9 * c0 / reduction:
        # unknowns: new surface density, concentration in the new slice
        # row 1 conserves atoms, row 2 imposes the given ratio
        s, c_new = np.linalg.solve([[1.0, thickness], [1.0, -Delta]], [s, 0.0])
        z.append(z[-1] + thickness)
        c.append(c_new)
    return np.array(z), np.array(c)


def thickness_for_factor(z, c, factor):
    return np.interp(np.log(factor), -np.log(c / c[0]), z)


def cap_from_balance(concentration, s_start, factor, loss=0.0, stray=0.0):
    """Integrate ds/dz = stray - c(s) - loss*s until c has fallen by factor."""
    goal = concentration(s_start) / factor

    def reached(z, y):
        return concentration(y[0]) / goal - 1
    reached.terminal = True
    sol = solve_ivp(lambda z, y: [stray - concentration(y[0]) - loss * y[0]],
                    (0, 60 * Delta), [s_start], method="DOP853",
                    events=reached, rtol=1e-10, atol=1e-14)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def constant_ratio(s):
    return s / Delta


# Exponential edge and cap against explicit atom bookkeeping in thin slices.
# The finite slice thickness 0.01 nm sets the tolerances.
z_fine, c_fine = grow_slices(0.01)
assert np.max(np.abs(np.log(c_fine / c0) + z_fine / Delta)) < 3e-3
cap_slices = thickness_for_factor(z_fine, c_fine, reduction)
assert abs(cap_slices / cap - 1) < 5e-4

# Growth in real atomic layers
z_layer, c_layer = grow_slices(layer)
decay_layer = layer / np.log(1 + layer / Delta)
cap_layer = thickness_for_factor(z_layer, c_layer, reduction)
assert abs(cap_layer / (decay_layer * np.log(reduction)) - 1) < 1e-9

# A growth rate that varies in time must not change the profile in thickness
def time_balance(t, y):
    v = growth_rate * (1 + 0.5 * np.sin(t / 90))
    return [v, -v * y[1] / Delta]


run = solve_ivp(time_balance, (0, 1000), [0, s0], rtol=1e-10, atol=1e-14)
z_end, s_end = run.y[:, -1]
assert abs(z_end - growth_rate * 1000) > 1.0
assert abs(s_end / (s0 * np.exp(-z_end / Delta)) - 1) < 1e-6

# Atoms buried in the cap plus atoms left on top must equal the initial supply
buried = quad(lambda z: c0 * np.exp(-z / Delta), 0, cap)[0]
s_left = Delta * c0 * np.exp(-cap / Delta)
assert abs((buried + s_left) / s0 - 1) < 1e-9

# Site blocking makes the ratio depend on coverage
def blocked(s):
    return s / (Delta * (1 - s / sites))


cap_blocked = cap_from_balance(blocked, s0, reduction)
half = sites / 2
first_decade = cap_from_balance(blocked, half, 10)
third_decade = (cap_from_balance(blocked, half, 1000)
                - cap_from_balance(blocked, half, 100))
assert third_decade > 1.2 * first_decade
even_first = cap_from_balance(constant_ratio, half, 10)
even_third = (cap_from_balance(constant_ratio, half, 1000)
              - cap_from_balance(constant_ratio, half, 100))
assert abs(even_third / even_first - 1) < 1e-6

# Desorption, with a rough attempt rate and a rough barrier
attempt_rate, E_desorb = 1e13, 2.5
k_desorb = attempt_rate * np.exp(-E_desorb / (k_eV * T_growth))
cap_desorb = np.log(reduction) / (1 / Delta + k_desorb / growth_rate)
strong_loss = 0.3 / Delta     # exaggerated, so that the formula could fail
assert abs(cap_from_balance(constant_ratio, s0, reduction, loss=strong_loss)
           / (np.log(reduction) / (1 / Delta + strong_loss)) - 1) < 1e-6

# Stray antimony flux that alone would dope the crystal to c_stray
c_stray = 1e14 / PER_CM3
cap_stray = Delta * np.log((c0 - c_stray) / (c0 / reduction - c_stray))
assert abs(cap_from_balance(constant_ratio, s0, reduction, stray=c_stray)
           / cap_stray - 1) < 1e-6

# Temperature error: rough tenfold change of Delta per 50 K
T_error, K_per_decade = 5.0, 50.0
Delta_hot = Delta * 10**(T_error / K_per_decade)
Delta_cold = Delta * 10**(-T_error / K_per_decade)
cap_hot = cap_from_balance(lambda s: s / Delta_hot, s0, reduction)
cap_cold = cap_from_balance(lambda s: s / Delta_cold, s0, reduction)

# Bulk diffusion with a rough prefactor (cm^2/s) and a rough activation energy
D0_bulk, E_bulk = 0.2, 3.65
D_bulk = D0_bulk * np.exp(-E_bulk / (k_eV * T_growth))
diffusion_length = np.sqrt(2 * D_bulk * 1e14 * growth_time)

# Electrons at the temperature of use
T_use, eps_r = 300.0, 11.7
eps_kT_q2 = eps_r * const.epsilon_0 * const.k * T_use / const.e**2 * 1e-9
debye_start = np.sqrt(eps_kT_q2 / c0)
debye_end = np.sqrt(eps_kT_q2 / (c0 / reduction))
c_spill = eps_kT_q2 / Delta**2


def surface_electrons(decay, depth, intervals, plateau=100.0):
    """Poisson equation, Boltzmann electrons, zero field at both ends.
    Returns electron and donor densities at the surface, divided by c0."""
    z = np.linspace(-plateau, depth, intervals + 1)
    h2 = (z[1] - z[0])**2
    donors = np.exp(-np.maximum(z, 0) / decay)
    u = np.log(donors)        # u = ln(electron density / c0)
    for _ in range(200):
        lap = np.empty_like(u)
        lap[1:-1] = (u[2:] - 2 * u[1:-1] + u[:-2]) / h2
        lap[0] = 2 * (u[1] - u[0]) / h2
        lap[-1] = 2 * (u[-2] - u[-1]) / h2
        residual = lap - (np.exp(u) - donors) / debye_start**2
        band = np.full((3, u.size), 1 / h2)
        band[1] = -2 / h2 - np.exp(u) / debye_start**2
        band[0, 1] = band[2, -2] = 2 / h2
        step = np.clip(solve_banded((1, 1), band, -residual), -1, 1)
        u = u + step
        if np.max(np.abs(step)) < 1e-7:
            return np.exp(u[-1]), donors[-1]
    raise AssertionError("Poisson solver did not converge")


n_coarse, _ = surface_electrons(Delta, cap, 1200)
n_surface, d_surface = surface_electrons(Delta, cap, 2400)
assert abs(n_coarse / n_surface - 1) < 5e-3
n_slow, d_slow = surface_electrons(2000.0, 2000.0 * np.log(10), 5000)
assert abs(n_slow / d_slow - 1) < 0.02     # slow edge: electrons follow donors
assert n_surface > 2 * d_surface           # steep edge: electrons spill over

print("INPUTS (rough typical values)")
print(f"ratio Delta = {Delta:.1f} nm")
print(f"concentration at shut-off c0 = {c0*PER_CM3:.2e} cm^-3")
print(f"growth rate = {growth_rate:.2f} nm/s")
print(f"growth temperature = {T_growth:.0f} K")
print("MAIN RESULT")
print(f"initial surface density s0 = {s0*PER_CM2:.3e} cm^-2")
print(f"surface site density = {sites*PER_CM2:.3e} cm^-2")
print(f"initial coverage = {100*s0/sites:.3f} percent")
print(f"ln 1000 = {np.log(reduction):.4f}")
for factor in (10, 100):
    print(f"cap for factor {factor} = {Delta*np.log(factor):.2f} nm")
print(f"cap for factor 1000 = {cap:.2f} nm = {cap*1e-9:.4e} m")
print(f"same cap from 0.01 nm slices = {cap_slices:.2f} nm")
print(f"growth time of cap = {growth_time:.0f} s")
print(f"concentration at cap end = {c0*np.exp(-cap/Delta)*PER_CM3:.2e} cm^-3")
print(f"antimony buried in cap = {buried*PER_CM2:.3e} cm^-2")
print(f"antimony left on surface = {s_left*PER_CM2:.2e} cm^-2")
print("NON-CONSTANT RATIO, start at half coverage")
print(f"first tenfold fall takes {first_decade:.2f} nm")
print(f"third tenfold fall takes {third_decade:.2f} nm")
print(f"constant ratio: each takes {even_first:.2f} nm")
print("NEGLECTED EFFECTS ON THE THOUSANDFOLD CAP")
print(f"assumed change of Delta: tenfold per {K_per_decade:.0f} K")
print(f"{T_error:.0f} K hotter: Delta = {Delta_hot:.2f} nm, cap = {cap_hot:.1f} nm")
print(f"{T_error:.0f} K colder: Delta = {Delta_cold:.2f} nm, cap = {cap_cold:.1f} nm")
print(f"stray-flux doping = {c_stray*PER_CM3:.1e} cm^-3")
print(f"cap change, stray flux = {cap_stray-cap:+.2f} nm")
print(f"atomic layer spacing = {layer:.4f} nm")
print(f"cap change, atomic layers (ratio imposed after each layer) = {cap_layer-cap:+.2f} nm")
print(f"cap change, site blocking = {cap_blocked-cap:+.3f} nm")
print(f"desorption: attempt rate {attempt_rate:.0e} 1/s, barrier {E_desorb} eV")
print(f"desorption rate = {k_desorb:.1e} 1/s")
print(f"burial rate v/Delta = {growth_rate/Delta:.1e} 1/s")
print(f"cap change, desorption = {cap_desorb-cap:+.4f} nm")
print(f"bulk diffusion: D0 {D0_bulk} cm^2/s, energy {E_bulk} eV")
print(f"bulk diffusion coefficient = {D_bulk:.1e} cm^2/s")
print(f"bulk diffusion length = {diffusion_length:.1e} nm")
print(f"ELECTRONS AT {T_use:.0f} K, relative permittivity {eps_r}")
print(f"Debye length at c0 = {debye_start:.2f} nm")
print(f"Debye length at cap end = {debye_end:.1f} nm")
print(f"Debye length equals Delta at {c_spill*PER_CM3:.2e} cm^-3")
print(f"electron density at cap end = {n_surface*c0*PER_CM3:.2e} cm^-3")
print(f"electrons per donor there = {n_surface/d_surface:.1f}")
print(f"ratio of electron density deep below the cap to that at cap end = {1/n_surface:.0f}")
print("all tests passed")
```

Output:

```
INPUTS (rough typical values)
ratio Delta = 20.0 nm
concentration at shut-off c0 = 1.00e+18 cm^-3
growth rate = 0.10 nm/s
growth temperature = 650 K
MAIN RESULT
initial surface density s0 = 2.000e+12 cm^-2
surface site density = 6.781e+14 cm^-2
initial coverage = 0.295 percent
ln 1000 = 6.9078
cap for factor 10 = 46.05 nm
cap for factor 100 = 92.10 nm
cap for factor 1000 = 138.16 nm = 1.3816e-07 m
same cap from 0.01 nm slices = 138.19 nm
growth time of cap = 1382 s
concentration at cap end = 1.00e+15 cm^-3
antimony buried in cap = 1.998e+12 cm^-2
antimony left on surface = 2.00e+09 cm^-2
NON-CONSTANT RATIO, start at half coverage
first tenfold fall takes 25.91 nm
third tenfold fall takes 45.69 nm
constant ratio: each takes 46.05 nm
NEGLECTED EFFECTS ON THE THOUSANDFOLD CAP
assumed change of Delta: tenfold per 50 K
5 K hotter: Delta = 25.18 nm, cap = 173.9 nm
5 K colder: Delta = 15.89 nm, cap = 109.7 nm
stray-flux doping = 1.0e+14 cm^-3
cap change, stray flux = +2.11 nm
atomic layer spacing = 0.1358 nm
cap change, atomic layers (ratio imposed after each layer) = +0.47 nm
cap change, site blocking = -0.118 nm
desorption: attempt rate 1e+13 1/s, barrier 2.5 eV
desorption rate = 4.1e-07 1/s
burial rate v/Delta = 5.0e-03 1/s
cap change, desorption = -0.0114 nm
bulk diffusion: D0 0.2 cm^2/s, energy 3.65 eV
bulk diffusion coefficient = 1.0e-29 cm^2/s
bulk diffusion length = 1.7e-06 nm
ELECTRONS AT 300 K, relative permittivity 11.7
Debye length at c0 = 4.09 nm
Debye length at cap end = 129.3 nm
Debye length equals Delta at 4.18e+16 cm^-3
electron density at cap end = 1.06e+16 cm^-3
electrons per donor there = 10.6
ratio of electron density deep below the cap to that at cap end = 94
all tests passed
```
